# Energy of an Ion after Isotropic Scattering by an Equal-Mass Neutral: a numerical check

```python
# Result under test: an ion of energy E hits an equal-mass neutral at rest.
# Elastic collision: E_out = E cos^2(theta), theta = lab angle = chi/2.
# Isotropic centre-of-mass (CM) scattering: E_out is uniform on [0, E].
# chi = CM angle; velocities are in units of the incident speed, so that
# the squared length of a velocity is its energy divided by E.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(12345)
N = 200000


def cdf_distance(cdf_values):
    """Largest gap between a proposed cumulative law and the sample."""
    ordered = np.sort(cdf_values)
    ranks = (np.arange(len(ordered)) + 0.5) / len(ordered)
    return np.max(np.abs(ordered - ranks))


def squared(vectors):
    return np.sum(vectors**2, axis=-1)


def angle_between(a, b):
    return np.arctan2(np.linalg.norm(np.cross(a, b), axis=-1),
                      np.sum(a * b, axis=-1))


# Inputs: round values, rough for argon in a processing plasma
E = 10.0                      # eV
mass = 40.0 * const.atomic_mass
T_gas = 400.0                 # K
pressure_mTorr = 10.0
sheath_mm = 0.3
sigma_iso = 1.5e-19           # m^2
sigma_back = 4.0e-19          # m^2
Q_fine = 0.18                 # eV, fine-structure splitting of the ion
Q_atom = 11.5                 # eV, lowest excitation of the atom
kT = const.k * T_gas / const.e

# Test: trajectories of two equal masses with a smooth repulsion, lab frame
U0 = 2.0


def motion(t, y):
    r = y[0:2] - y[2:4]
    force = 2 * U0 * r * np.exp(-np.dot(r, r))
    return np.concatenate([y[4:8], force, -force])


trajectory_error = 0.0
trajectory_angles = []
for b in (0.2, 0.6, 1.0, 1.4):
    start = [-8.0, b, 0.0, 0.0, 1.0, 0.0, 0.0, 0.0]
    end = solve_ivp(motion, (0, 25), start, method="DOP853",
                    rtol=1e-10, atol=1e-12).y[:, -1]
    v_ion, v_neutral = end[4:6], end[6:8]
    relative = v_ion - v_neutral
    theta = np.arctan2(v_ion[1], v_ion[0])
    chi = np.arctan2(relative[1], relative[0])
    errors = [abs(squared(v_ion) - np.cos(theta)**2),
              abs(squared(v_neutral) - np.sin(theta)**2),
              abs(theta - chi / 2), abs(np.dot(v_ion, v_neutral))]
    trajectory_error = max(trajectory_error, *errors)
    trajectory_angles.append(np.degrees(theta))
assert trajectory_error < 1e-6
assert max(trajectory_angles) - min(trajectory_angles) > 10

# Test: isotropic CM directions from normalized Gaussian vectors
u = np.array([1.0, 2.0, 2.0]) / 3.0
n = rng.normal(size=(N, 3))
n /= np.linalg.norm(n, axis=1)[:, None]
ion = (u + n) / 2
partner = u - ion
x = squared(ion)
theta = angle_between(ion, u)
phi = angle_between(partner, u)
limit = 2.5 / np.sqrt(N)      # far outside the expected sampling noise
gap_energy = cdf_distance(x)
assert np.allclose(x, np.cos(theta)**2, atol=1e-9)
assert gap_energy < limit
assert abs(x.mean() - 0.5) < 5 / np.sqrt(12 * N)
assert abs(x.std() - 1 / np.sqrt(12)) < 0.002
assert cdf_distance(np.sin(theta)**2) < limit
within_30 = np.mean(theta < np.radians(30))
assert abs(within_30 - np.sin(np.radians(30))**2) < 0.005
# The recoil particle, which is the ion if the charge changes hands
assert cdf_distance(squared(partner)) < limit
assert np.allclose(squared(partner), np.cos(phi)**2, atol=1e-9)

# Test: hard spheres, impulse along the line of centres, uniform b^2
b2 = (np.arange(20000) + 0.5) / 20000
normal = np.column_stack([-np.sqrt(1 - b2), np.sqrt(b2)])
v_in = np.array([1.0, 0.0])
given = (normal @ v_in)[:, None] * normal
kept = v_in - given
relative = kept - given
cos_chi = relative[:, 0] / np.linalg.norm(relative, axis=1)
gap_sphere = cdf_distance(squared(kept))
assert cdf_distance((1 + cos_chi) / 2) < 1e-6
assert gap_sphere < 1e-6
assert np.allclose(squared(kept), b2, atol=1e-12)

# Test: forward-peaked CM law p(c) proportional to (1 + c)^k
forward_means = {}
for k in (1, 4):
    c = n @ u
    chosen = rng.random(N) < ((1 + c) / 2)**k
    sample = x[chosen]
    assert cdf_distance(sample**(k + 1)) < 2.5 / np.sqrt(len(sample))
    assert cdf_distance(sample) > 0.1    # clearly not uniform
    forward_means[k] = E * (k + 1) / (k + 2)
    assert abs(E * sample.mean() - forward_means[k]) < 0.05

# Test: internal energy loss keeps a flat law with shifted edges
s = np.sqrt(1 - 2 * Q_fine / E)
ion_loss = (u + s * n) / 2
total = squared(ion_loss) + squared(u - ion_loss)
assert np.allclose(total, 1 - Q_fine / E)
low, high = (1 - s)**2 / 4, (1 + s)**2 / 4
assert cdf_distance((squared(ion_loss) - low) / (high - low)) < limit
threshold = 2 * Q_atom
assert E < threshold

# Test: thermal motion of the neutral, Maxwell velocities
w = rng.normal(size=(N, 3)) * np.sqrt(kT / (2 * E))
e_x = np.array([1.0, 0.0, 0.0])
V = np.linalg.norm(e_x + w, axis=1) / 2
half_g = np.linalg.norm(e_x - w, axis=1) / 2
upper_shift = E * np.mean((V + half_g)**2 - 1)
lower_shift = E * np.mean((V - half_g)**2)
assert abs(upper_shift / kT - 1) < 0.02
assert abs(lower_shift / (kT / 2) - 1) < 0.02
# Energy at a fixed lab direction, from the exact conservation laws;
# only the fast root is kept, not the rare slow ions near thermal energy
t30 = np.radians(30)
direction = np.array([np.cos(t30), np.sin(t30), 0.0])
B = (e_x + w) @ direction
root = B**2 - 4 * w[:, 0]
assert np.all(root > 0)
speed_out = (B + np.sqrt(root)) / 2
spread = E * np.sqrt(np.mean((speed_out**2 - np.cos(t30)**2)**2))
spread_formula = np.sin(t30) * np.sqrt(2 * E * kT)
assert abs(spread / spread_formula - 1) < 0.05  # second-order terms remain

# Charge exchange mixed with isotropic events
fraction_iso = sigma_iso / (sigma_iso + sigma_back)
is_iso = rng.random(N) < fraction_iso
mixed_mean = fraction_iso * E / 2
assert abs(E * np.mean(np.where(is_iso, x, 0.0)) - mixed_mean) < 0.05

density = pressure_mTorr * 1e-3 * const.torr / (const.k * T_gas)
path_iso = 1e3 / (density * sigma_iso)
path_all = 1e3 / (density * (sigma_iso + sigma_back))
speed = np.sqrt(2 * E * const.e / mass)
field_energy = E / (sheath_mm * 1e-3) * 1e-9

print("INPUTS (round, rough for argon)")
print(f"ion energy E = {E:.1f} eV; mass = {mass/const.atomic_mass:.0f} u")
print(f"gas: {pressure_mTorr:.0f} mTorr, {T_gas:.0f} K; kT = {kT:.4f} eV")
print(f"sheath width = {sheath_mm:.1f} mm")
print(f"isotropic cross section = {sigma_iso:.1e} m^2")
print(f"backward cross section = {sigma_back:.1e} m^2")
print("SINGLE COLLISION")
print(f"incident ion speed = {speed:.0f} m/s")
print(f"CM kinetic energy = {E/2:.2f} eV")
for deg in (0, 15, 30, 45, 60, 75, 90):
    ion_E = E * np.cos(np.radians(deg))**2
    print(f"theta {deg:2d} deg, chi {2*deg:3d} deg: "
          f"ion {ion_E:.2f} eV, neutral {E-ion_E:.2f} eV")
print(f"uniform density 1/E = {1/E:.3f} per eV")
print(f"mean ion energy = {E/2:.2f} eV = {E/2*const.e:.3e} J")
print(f"standard deviation = {E/np.sqrt(12):.3f} eV")
print(f"probability theta < 30 deg: law {np.sin(t30)**2:.4f}, "
      f"sampled {within_30:.4f}")
print("CHECKS")
print(f"sampled collisions = {N}")
print(f"sampled mean = {E*x.mean():.3f} eV, std = {E*x.std():.3f} eV")
print(f"largest gap from uniform cumulative law = {gap_energy:.5f}")
print(f"largest trajectory error (scaled) = {trajectory_error:.1e}")
print("trajectory lab angles = "
      + ", ".join(f"{a:.1f}" for a in trajectory_angles) + " deg")
print("NEGLECTED EFFECTS")
print(f"gas density = {density:.3e} m^-3")
print(f"mean free path, isotropic events = {path_iso:.1f} mm")
print(f"mean free path, isotropic and backward events = {path_all:.2f} mm")
print(f"isotropic fraction of these events = {fraction_iso:.3f}")
print(f"mean ion energy with charge exchange = {mixed_mean:.2f} eV")
for k, value in forward_means.items():
    print(f"mean ion energy, forward law k={k}: {value:.2f} eV")
print(f"thermal shift of upper edge = {upper_shift:.4f} eV")
print(f"thermal shift of lower edge = {lower_shift:.4f} eV")
print(f"thermal spread at 30 deg, fast root only: sampled {spread:.3f} eV, "
      f"formula {spread_formula:.3f} eV")
print(f"fine-structure loss (rough) = {Q_fine:.2f} eV")
print(f"edges with this loss = {E*low:.5f} and {E*high:.3f} eV")
print(f"atom excitation (rough) = {Q_atom:.1f} eV")
print(f"ion energy needed for it = {threshold:.1f} eV")
print(f"sheath-field energy over 1 nm = {field_energy:.1e} eV")
print(f"electron mass / atom mass = {const.m_e/mass:.2e}")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (round, rough for argon)
ion energy E = 10.0 eV; mass = 40 u
gas: 10 mTorr, 400 K; kT = 0.0345 eV
sheath width = 0.3 mm
isotropic cross section = 1.5e-19 m^2
backward cross section = 4.0e-19 m^2
SINGLE COLLISION
incident ion speed = 6946 m/s
CM kinetic energy = 5.00 eV
theta  0 deg, chi   0 deg: ion 10.00 eV, neutral 0.00 eV
theta 15 deg, chi  30 deg: ion 9.33 eV, neutral 0.67 eV
theta 30 deg, chi  60 deg: ion 7.50 eV, neutral 2.50 eV
theta 45 deg, chi  90 deg: ion 5.00 eV, neutral 5.00 eV
theta 60 deg, chi 120 deg: ion 2.50 eV, neutral 7.50 eV
theta 75 deg, chi 150 deg: ion 0.67 eV, neutral 9.33 eV
theta 90 deg, chi 180 deg: ion 0.00 eV, neutral 10.00 eV
uniform density 1/E = 0.100 per eV
mean ion energy = 5.00 eV = 8.011e-19 J
standard deviation = 2.887 eV
probability theta < 30 deg: law 0.2500, sampled 0.2513
CHECKS
sampled collisions = 200000
sampled mean = 5.014 eV, std = 2.887 eV
largest gap from uniform cumulative law = 0.00314
largest trajectory error (scaled) = 2.8e-11
trajectory lab angles = 80.0, 60.6, 43.0, 27.4 deg
NEGLECTED EFFECTS
gas density = 2.414e+20 m^-3
mean free path, isotropic events = 27.6 mm
mean free path, isotropic and backward events = 7.53 mm
isotropic fraction of these events = 0.273
mean ion energy with charge exchange = 1.36 eV
mean ion energy, forward law k=1: 6.67 eV
mean ion energy, forward law k=4: 8.33 eV
thermal shift of upper edge = 0.0345 eV
thermal shift of lower edge = 0.0172 eV
thermal spread at 30 deg, fast root only: sampled 0.417 eV, formula 0.415 eV
fine-structure loss (rough) = 0.18 eV
edges with this loss = 0.00082 and 9.819 eV
atom excitation (rough) = 11.5 eV
ion energy needed for it = 23.0 eV
sheath-field energy over 1 nm = 3.3e-05 eV
electron mass / atom mass = 1.37e-05
finished without a failed check
```
